# Doubling Recursion for Green's Function End Blocks of a Finite Superlattice, part 2

We seek the transmission of an electron through a finite GaAs/AlGaAs superlattice. The Green's function is $G(z)=(z-H)^{-1}$; in $G(i,j)$ the second index is the source. One slice is a complete period with block $h$, and $\tau$ couples it to its right neighbour. A closed (isolated) segment of $N$ slices has end blocks

$$L=G(1,1),\quad B=G(1,N),\quad F=G(N,1),\quad R=G(N,N).$$

For $H=H_0+V$ and $g=(z-H_0)^{-1}$, the Dyson equation is $G=g+gVG$. It gives the doubling recursion, in which a prime marks $2N$ slices:

$$L'=L+B\tau L\tau^\dagger XF,\quad B'=B\tau YB,$$
$$F'=F\tau^\dagger XF,\quad R'=R+F\tau^\dagger R\tau YB,$$

with $X=(1-R\tau L\tau^\dagger)^{-1}$ and $Y=(1-L\tau^\dagger R\tau)^{-1}$. Slice addition instead attaches one period at a time, using $D=(z-h-\tau^\dagger R\tau)^{-1}$ and $G(N+1,1)=D\tau^\dagger F$.

The model has mass $m=0.067m_e$, zero in-plane momentum and barrier height 0.25 eV. The grid spacing is $a=0.283$ nm, with 21 points in the well and 10 in the barrier; eight periods measure 70.18 nm. Site energies are $2t+V_j$ and the hopping is $-t$, where

$$t=\frac{\hbar^2}{2ma^2}=7.1003\ \text{eV}.$$

The only nonzero element of $\tau$ is $-t$, between adjacent end points. Energies are measured from the GaAs band edge. With Bloch phase $\theta$ per period, the lowest miniband runs from 53.71 to 83.72 meV; the next begins at 200.16 meV.

Let $\ell$ be the first-first element of $L$, $r$ the last-last element of $R$, and $b$ the first-last element of $B$. In the end-element table for the selected energy $E=60.8972$ meV, the last row is $N=8$: $\ell=0.000000$, $b=0.140840$, $r=0.000000$, in eV$^{-1}$.

The final output also lists tests with random complex $3\times3$ blocks, including the determinant identity

$$\det(z-H_{2N})=\det(z-H_N)^2\det(1-L\tau^\dagger R\tau).$$

### Attaching the leads

The two leads are GaAs with site energy $2t$ and hopping $-t$. Each period begins with its well, so the first well is open to the left lead: eight periods contain eight barriers but only seven enclosed wells. A wave of phase $\varphi$ per grid point has energy $E=2t-2t\cos\varphi$, where $0<\varphi<\pi$. The wavefunction in the right lead is outgoing, so each point has $e^{i\varphi}$ times the amplitude of its left neighbour. Eliminating the lead therefore adds

$$\Sigma=-te^{i\varphi}$$

to the energy of the last device point. Its imaginary part is negative, as required for escape from the device.

On the left, write the lead wave as $e^{i\varphi j}+\rho e^{-i\varphi j}$ for $j\le0$. The lead equation at $j=0$ extends this form to $j=1$. From $\psi_1=e^{i\varphi}+\rho e^{-i\varphi}$ we obtain $\rho=e^{i\varphi}\psi_1-e^{2i\varphi}$, and so

$$\psi_0=1+\rho=1-e^{2i\varphi}+e^{i\varphi}\psi_1.$$

The device equation at point 1, with site energy $\epsilon_1$, is $(E-\epsilon_1)\psi_1+t\psi_0+t\psi_2=0$. Substitution gives

$$(E-\epsilon_1-\Sigma)\psi_1+t\psi_2=-t(1-e^{2i\varphi})=ie^{i\varphi}\Gamma,$$

$$\Gamma=2t\sin\varphi .$$

The incident wave thus acts as a source of strength $\Gamma$ at the first point. If $J$ is the last device point and $G_o$ is the Green's function with both self-energies included, then $\psi_J=ie^{i\varphi}G_o(J,1)\Gamma$. The leads have equal velocities, so the transmission probability is

$$T=\Gamma^2|G_o(J,1)|^2.$$

The open end blocks follow from the closed ones by the same Dyson equation. Define

$$\mathcal E=\begin{pmatrix}L&B\\F&R\end{pmatrix},\qquad
\mathcal S=\begin{pmatrix}\Sigma_L&0\\0&\Sigma_R\end{pmatrix}.$$

The self-energy blocks $\Sigma_L$ and $\Sigma_R$ contain $\Sigma$ at the outer contact points and zeros elsewhere. Since the leads touch only the end slices, the open end matrix obeys $\mathcal G=\mathcal E+\mathcal E\mathcal S\mathcal G$, or

$$\mathcal G=(1-\mathcal E\mathcal S)^{-1}\mathcal E .$$

### A doubling law for transmission

There is also a direct analytic check. On the grid, the equation at point $j$ maps $(\psi_{j-1},\psi_j)$ to $(\psi_j,\psi_{j+1})$ by

$$\begin{pmatrix}0&1\\-1&(\epsilon_j-E)/t\end{pmatrix}.$$

This matrix is real and has determinant one. The product over $N$ periods, $K_N$, has the same two properties, and $K_{2N}=K_N^2$.

Express each pair of wavefunction values in terms of right- and left-moving lead amplitudes. The map becomes a matrix $m_N$ with the same trace and determinant. Complex conjugation exchanges the two directions of motion, so a real $K_N$ requires

$$m_N=\begin{pmatrix}\alpha&\beta\\\beta^*&\alpha^*\end{pmatrix},\qquad |\alpha|^2-|\beta|^2=1.$$

For unit incidence, reflection amplitude $\rho$ and no wave arriving from the right, the second row gives $\rho=-\beta^*/\alpha^*$. The transmitted amplitude is $\alpha+\beta\rho=1/\alpha^*$. Hence

$$\frac1T-1=|\alpha|^2-1=|\beta|^2.$$

A Bloch wave gains the phases $\pm N\theta$ across $N$ periods, so $\operatorname{tr}m_N=2\cos N\theta$. The characteristic equation of a $2\times2$ matrix with determinant one is $m_N^2=(2\cos N\theta)m_N-1$. Its off-diagonal element yields

$$\boxed{\frac1{T_{2N}}-1=4\cos^2(N\theta)\left(\frac1{T_N}-1\right).}$$

The selected energy has $\theta=3\pi/8$. The values of $T$ obtained from the Green's function are 0.109445, 0.173414, 0.094939 and 1.000000 for one, two, four and eight periods. Starting with one period, $1/T_1-1=8.137$. Multiplication by $4\cos^2(3\pi/8)=0.5858$ gives 4.767, hence $T_2=0.1734$. The next factor is 2, giving 9.533 and $T_4=0.0949$. The last factor is zero, so $T_8=1$. On a four times finer grid, with the energy again chosen at $\theta=3\pi/8$, the first three transmissions are lower by about 0.4%.

More generally, for $0<\theta<\pi$ the one-period map has distinct eigenvalues $e^{\pm i\theta}$. At $\theta=q\pi/N$, with $q=1,\dots,N-1$, both eigenvalues of the $N$-period map equal $(-1)^q$, and the map is $(-1)^q$ times the identity. Equal leads then see no reflection. For eight periods the seven energies are 54.53, 56.98, 60.90, 66.02, 71.87, 77.61 and 82.03 meV. The decimals belong to this grid: an eightfold finer one raises all seven energies by about 0.2 meV. At all seven, doubling gave $|T-1|<10^{-12}$.

The unusual last row of the end-element table has the same origin. Consider a solution $u_j$ of the closed segment's homogeneous equation with $u_{J+1}=0$. A source at point 1 removes the link to $u_0$, so $G(j,1)=-u_j/(tu_0)$. At this energy $(u_J,u_{J+1})=-(u_0,u_1)$, hence $u_1=0$ and $u_J=-u_0$. It follows that $\ell=0$ and $b=1/t=0.14084$ eV$^{-1}$. Starting from the other end gives $r=0$. A transparent open structure is therefore not at a pole of the closed eight-period segment at this energy.

In the gap, $\cos^2N\theta$ is replaced by $\cosh^2N\mu$, where $\mu$ is the decay exponent per period. At 141.94 meV the transmission through one, two, four and eight periods is $0.28461$, $0.027599$, $1.97\times10^{-4}$ and $9.69\times10^{-9}$. The first two values give $4\cosh^2\mu=14.02$. Repeated use of $\cosh2\mu=2\cosh^2\mu-1$ then reproduces the other two. A four times finer grid changes these four transmissions by about 0.1% or less.

### Comparison with adding every period

For comparison of all four closed blocks, the energy was $E+i\eta$ with $E=60.8972$ meV and $\eta=0.329$ meV. The largest relative difference between doubling and slice addition was $6\times10^{-13}$ for 8 periods and $7\times10^{-12}$ for 1024. Direct wavefunction iteration gave the same transmissions through the open structures, at both energies and all four lengths listed above, to a relative difference of $5\times10^{-14}$. On 60 energies from 10 meV below the miniband to 10 meV above it, the largest absolute difference for eight periods was $1\times10^{-12}$.

For 1024 periods, ten joins took 3.9 ms and 1023 additions took 177 ms in this run. The gain was a factor of about 46, less than the ratio of the counts, because one join cost more than one addition.

At real energy there is a numerical reservation. Near a level of a closed intermediate segment, its end blocks grow as the inverse distance to that level. If the longer segment is regular there, those large terms must cancel in the next join. On this grid the closed two-period segment has a level at 65.6248 meV; an eightfold finer grid raises it by 0.5 meV. At distances of $10^{-3}$, $10^{-5}$ and $10^{-7}$ eV from it, the relative error of the open eight-period $G_o(1,J)$ was $4\times10^{-13}$, $4\times10^{-13}$ and $2\times10^{-11}$. The loss was detectable at the smallest distance but still slight. On average the error grows as the inverse distance, but rounding scatters it by one to two orders of magnitude from one energy to the next: it can reach $10^{-10}$ already at $10^{-6}$ eV from the level, and about $10^{-4}$ at $10^{-12}$ eV.

Slice addition can instead start with the left lead attached. A real-energy null vector would need $\psi_1=0$, since the lead self-energy has a nonzero imaginary part. The equation at point 1 would then make $\psi_2=0$, and successive equations would make the whole vector vanish. There is thus no such pole in this chain. At the closed level itself, this route agreed with wavefunction iteration to $4\times10^{-13}$ in $T$.

### How far the model is from a device

The layer thicknesses, mass and barrier are in the usual range for GaAs/AlGaAs structures, but the model omits effects larger than its numerical error. Giving the barrier a mass of $0.092m_e$, with all else fixed, lowers the miniband centre by 6.3 meV (6.2 meV on an eightfold finer grid) and narrows the band from 30.0 to 21.5 meV. A rough nonparabolic correction to the well mass alone, $m(1+E/1.5\,\text{eV})$ with $E$ fixed at the miniband centre, lowers the centre by 1.2 meV and gives a width of 28.8 meV; letting the mass follow the energy gives 1.3 meV and 28.4 meV. The heavier barrier mass lowers the seven resonance energies by about 2 to 10 meV, so they should not be read as predictions even to within a few meV. Real layers also vary in thickness. Widening only the fifth well by one monolayer reduces $T$ at the fixed energy 60.90 meV from 1 to 0.23, and the structure can then no longer be built by doubling alone. In the continuum limit, at the correspondingly shifted resonance energy, the value is 0.22.

A bias also makes the slices unequal. If the potential falls by $u$ per period, the second half at energy $z$ is equivalent to the first half at $z+Nu$, so one set of blocks cannot serve for both. For a total drop of 30.0 mV, equal in energy to the miniband width, the field is 4.3 kV/cm. Wavefunction iteration with a linear potential drop gave a highest transmission of 0.92 for energies between 23.7 and 83.7 meV above the band edge of the left lead. This range covers the lowest miniband along the whole drop, but not the higher minibands. The drop per period, 3.8 mV, corresponds to an energy small beside the 116 meV gap to the next miniband.

Scattering can be represented crudely by $E+i\hbar/(2\tau_s)$ inside the superlattice, where $\tau_s$ is the lifetime. The resulting $T$ counts unscattered electrons only; scattered electrons may still reach the right lead. At the selected resonance it falls from 1 to 0.32 for $\tau_s=1$ ps and to 0.027 for 0.2 ps. The miniband velocity is 156 nm/ps, so a single crossing would leave fractions $e^{-70.18/155.5}=0.64$ and $e^{-70.18/31.1}=0.10$. This estimate leaves out reflection at the ends of the superlattice, so it cannot replace the calculated values.

The miniband width is below the rough optical-phonon energy of 36 meV. An electron in this miniband at zero in-plane momentum therefore has no final state within the miniband into which it can emit such a phonon. In the GaAs leads, and in the first well, which is open to the left lead, an electron at 60.9 meV does have a final state.

The temperature and the leads decide what $T(E)$ can describe. The thermal energy is 0.36 meV at 4.2 K, below the smallest listed resonance spacing of about 2.5 meV, but 25.9 meV at 300 K. For a lead density of $10^{17}$ cm$^{-3}$ the zero-temperature Fermi energy is 11.7 meV, far below the miniband. At low temperature the calculated resonances therefore concern electrons injected at higher energy, and they do not give the conductance at zero bias. At 300 K the thermal tail of the lead electrons does reach the miniband, but their energies then spread over several resonances. Charge accumulation and the associated band bending are also absent.

The numerical output below collects the main values for the grid of spacing 0.283 nm.

## Calculated quantities

```
random blocks, 8 slices: relative error 4.6e-15
random blocks, 13 = 8+4+1 slices: relative error 8.9e-15
random blocks, slice addition: relative error 1.9e-15
determinant identity: relative error 5.4e-15
random: |B-F^dagger|/|B| 0.94, |B-F^T|/|B| 1.61
mass 0.067 m_e, barrier 0.25 eV, grid 0.283 nm
well 21 and barrier 10 layers: 5.943 and 2.830 nm
period 8.773 nm, 8 periods 70.18 nm
block size 31, grid hopping 7.1003 eV
miniband 53.71 to 83.72 meV, width 30.01 meV
second miniband starts at 200.16 meV
grid error of miniband edges 0.209 meV
unit-transmission energies (meV): 54.53 56.98 60.90 66.02 71.87 77.61 82.03
largest |T-1| at these energies 4.8e-13
resonance energy used 60.8972 meV, gap energy 141.94 meV
closed-segment end elements at resonance energy (1/eV), then T:
  N   G11(first,first)  G1N(first,last)  GNN(last,last)
  1      -0.157048        -0.006591       -0.122057
  2      -0.167276        -0.009172       -0.130005
  4      -0.159912         0.006200       -0.124282
  8      -0.000000         0.140840       -0.000000
  N   T(resonance)   T(gap)
  1     0.109445     2.8461e-01
  2     0.173414     2.7599e-02
  4     0.094939     1.9651e-04
  8     1.000000     9.6913e-09
T against wavefunction: relative error 5.3e-14
T on 60-energy scan: largest difference 1.3e-12
imaginary energy for 1 ps lifetime 0.3291 meV
doubling vs slices, 8 periods: 6.3e-13
doubling vs slices, 1024 periods: 6.5e-12
time for 1024 periods: doubling 3.87 ms, slices 177.1 ms
closed two-period level 65.6248 meV
  offset 1e-03 eV: relative error of G1N 3.9e-13
  offset 1e-05 eV: relative error of G1N 4.4e-13
  offset 1e-07 eV: relative error of G1N 2.1e-11
slices from lead, at the level: error of T 3.9e-13
barrier mass 0.092 m_e: centre shift -6.26 meV, width 21.54 meV
nonparabolic well mass: centre shift -1.23 meV, width 28.84 meV
all wells one layer wider: centre shift -4.13 meV, width 27.32 meV
fifth well one layer wider: T at resonance 0.2254
bias 30.01 mV, field 4.28 kV/cm, 3.75 mV per period: highest T 0.9172
unscattered T: 0.3216 (1.0 ps), 0.0270 (0.2 ps)
miniband velocity 155.5 nm/ps, free path 155.5 and 31.1 nm
optical phonon (rough) 36 meV
thermal energy 0.362 meV at 4.2 K, 25.85 meV at 300 K
lead Fermi energy at 1e17 cm^-3: 11.73 meV
```
